# The magnetic dipole hyperfine constant of a one-electron atom: a program that tests the result

```python
# Magnetic hyperfine constant of a nonrelativistic one-electron atom (atomic units inside).
# H = a0 I.{ N/r^3 + gam (8 pi/3) s delta },  N = l + gam (3 n (s.n) - s),  gam = g_s/2,
# a0 = alpha^2 g_I/(2 m_p), n = r/|r|.  Inside one (n,l,j) level H = A I.j with
#   A = a0 <r^-3> [l(l+1) - (gam-1)<l.s>]/(j(j+1))   (l>0),
#   and for gam=1: A = a0 W/(j(j+1)), W = l(l+1)<r^-3> (l>0), W = R(0)^2/2 (l=0), W = <dV/dr>.
# Coulomb: W = Z^3/(nu^3 (l+1/2)), nu = nr + l + 1, nr = number of radial nodes.
import numpy as np, sympy as sp
from math import factorial
from scipy import constants as C
from scipy.special import lpmv, eval_genlaguerre
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from numpy.polynomial.legendre import leggauss

pc = C.physical_constants
Ha = pc['Hartree energy in eV'][0]; bohr = pc['Bohr radius'][0]*1e10
mp_ = pc['proton-electron mass ratio'][0]; ae = pc['electron mag. mom. anomaly'][0]
MHz = C.e/C.h/1e6
Z, Inuc, gI, Rn_A = 2.0, 1.5, 1.0, 2e-5
a0 = C.alpha**2*gI/(2*mp_)
a0_SI = C.mu_0/(4*np.pi)*2*pc['Bohr magneton'][0]*pc['nuclear magneton'][0]*gI/C.e*1e30
assert abs(a0*Ha*bohr**3/a0_SI-1) < 1e-7

# dipole field from the curl, and its volume integral from the surface integral
X = sp.symbols('x y z', positive=True); M = sp.Matrix(sp.symbols('a b c'))
rv = sp.Matrix(X); rr = sp.sqrt(rv.dot(rv)); Av = M.cross(rv)/rr**3
curl = sp.Matrix([sp.diff(Av[(i+2) % 3], X[(i+1) % 3])-sp.diff(Av[(i+1) % 3], X[(i+2) % 3]) for i in range(3)])
assert sp.simplify(curl-(3*rv*M.dot(rv)/rr**5-M/rr**3)) == sp.zeros(3, 1)
ct1, wt1 = leggauss(10); ph1 = 2*np.pi*(np.arange(12)+0.3)/12
ct, ph = [a.ravel() for a in np.meshgrid(ct1, ph1, indexing='ij')]
wa = np.repeat(wt1, 12)*2*np.pi/12
nv = np.array([np.sqrt(1-ct**2)*np.cos(ph), np.sqrt(1-ct**2)*np.sin(ph), ct])
mu = np.array([0.3, -1.1, 0.7])
surf = wa @ np.cross(nv.T, np.cross(mu, nv.T))
assert np.allclose(surf, 8*np.pi/3*mu, atol=1e-12)

def Y(l, m, c, p):
    a = abs(m)
    y = np.sqrt((2*l+1)/(4*np.pi)*factorial(l-a)/factorial(l+a))*lpmv(a, l, c)*np.exp(1j*a*p)
    return y if m >= 0 else (-1)**a*np.conj(y)
def jmat(j):
    m = np.arange(j, -j-0.5, -1)
    up = np.diag(np.sqrt(j*(j+1)-m[1:]*(m[1:]+1)), 1).astype(complex)
    return [(up+up.T)/2, (up-up.T)/2j, np.diag(m).astype(complex)]
S = jmat(0.5); E2 = np.eye(2)
def ls_val(l, j): return (j*(j+1)-l*(l+1)-0.75)/2
def shell(l, gam):
    L = jmat(l); E = np.eye(2*l+1)
    Ys = np.array([Y(l, m, ct, ph) for m in range(l, -l-1, -1)])
    N = []
    for i in range(3):
        dip = sum(3*np.kron((Ys.conj()*wa*nv[i]*nv[k]) @ Ys.T, S[k]) for k in range(3))
        N.append(np.kron(L[i], E2)+gam*(dip-np.kron(E, S[i])))
    LS = sum(np.kron(L[i], S[i]) for i in range(3))
    return N, LS, np.kron(L[2], E2)+np.kron(E, S[2])
def jstates(l, j):
    _, LS, Jz = shell(l, 1.0)
    e, V = np.linalg.eigh(LS+0.01*Jz)
    return V[:, abs(e-ls_val(l, j)) < 0.1]          # ascending m_j
def K(F, j, I): return (F*(F+1)-j*(j+1)-I*(I+1))/2
def IdotN(l, gam, I): return sum(np.kron(a, b) for a, b in zip(shell(l, gam)[0], jmat(I)))

assert max(abs(a).max() for a in shell(0, 1.0)[0]) < 1e-12   # nothing non-contact for s
for l in (1, 2, 3):
    for j in (l-0.5, l+0.5):
        for gam in (0.0, 1.0, 1.25):
            for I in (0.5, 1.5):
                P = np.kron(jstates(l, j), np.eye(int(2*I+1)))
                ev = np.linalg.eigvalsh(P.conj().T @ IdotN(l, gam, I) @ P)
                a = (l*(l+1)-(gam-1)*ls_val(l, j))/(j*(j+1))
                ex = [a*K(F, j, I) for F in np.arange(abs(j-I), j+I+0.5) for _ in range(int(2*F+1))]
                assert np.allclose(ev, np.sort(ex), atol=1e-11)

# Coulomb radial functions R = r^l g(r)/sqrt(norm), any real l; moments in x = ln r
def g(nr, l, r):
    nu = nr+l+1
    return np.exp(-Z*r/nu)*eval_genlaguerre(nr, 2*l+1, 2*Z*r/nu)
def raw(nr, l, p):
    e = 2*l+3+p; b = [-30-40/e, -30, -5, 0, 2, 5]
    return sum(quad(lambda x: np.exp(e*x)*g(nr, l, np.exp(x))**2, b[i], b[i+1],
                    epsabs=1e-14, epsrel=1e-11, limit=200)[0] for i in range(5))
def mom(nr, l, p): return raw(nr, l, p)/raw(nr, l, 0)
def Wnum(nr, l): return l*(l+1)*mom(nr, l, -3) if l > 0 else g(nr, 0, 0.0)**2/raw(nr, 0, 0)/2
for nr in (0, 1, 2):
    for l in (0, 0.001, 0.01, 0.1, 1, 2):
        nu = nr+l+1
        assert abs(mom(nr, l, -2)*nu**3*(l+0.5)/Z**2-1) < 1e-8
        assert abs(Wnum(nr, l)*nu**3*(l+0.5)/Z**3-1) < 1e-8
lim = {l: Wnum(0, l)/Wnum(0, 0) for l in (0.1, 0.01, 0.001)}
assert abs(lim[0.001]-1) < 6e-3 and 9 < (lim[0.01]-1)/(lim[0.001]-1) < 11
cont = mom(0, 0.001, -3)*(0.001*1.001-0.25*0.0005)/Wnum(0, 0)   # gam = 1.25, error O(l)
assert abs(cont-(1-0.25/2)) < 6e-3 and abs(cont-1.25) > 0.3

# force identity for a screened potential, finite differences (error of order (Z h)^2)
h, lam = 1e-3, 0.2; r = h*np.arange(1, 40000); yuk = {}
for l in (0, 1, ):
    d = 1/h**2-Z*np.exp(-lam*r)/r+l*(l+1)/(2*r**2)
    u = eigh_tridiagonal(d, -0.5/h**2*np.ones(len(r)-1), select='i', select_range=(0, 0))[1][:, 0]/np.sqrt(h)
    R0 = 3*u[0]/r[0]-3*u[1]/r[1]+u[2]/r[2] if l == 0 else 0.0
    force = h*np.sum(u**2*Z*np.exp(-lam*r)*(1/r**2+lam/r))+0.5*h*Z*R0**2
    w = R0**2/2 if l == 0 else l*(l+1)*h*np.sum(u**2/r**3)
    yuk[l] = (w, force); assert abs(w/force-1) < 1e-4

# Pauli form Re<sigma.p psi|sigma.A psi>, unit moment along z, m_j = j, 3D quadrature
def pauli(nr, l, j, Rn=0.0):
    c = jstates(l, j)[:, -1].reshape(2*l+1, 2); nm = np.sqrt(raw(nr, l, 0))
    def psi(q):
        s = np.sqrt((q**2).sum(0)); p = np.arctan2(q[1], q[0])
        Ys = np.array([Y(l, m, q[2]/s, p) for m in range(l, -l-1, -1)])
        return (c.T @ Ys)*s**l*g(nr, l, s)/nm
    x, w = leggauss(24); b = [0, 0.3, 2, 10, 40]
    rq = np.concatenate([(b[i]+b[i+1])/2+(b[i+1]-b[i])/2*x for i in range(4)])
    wq = np.concatenate([(b[i+1]-b[i])/2*w for i in range(4)])
    q = (nv[:, None, :]*rq[None, :, None]).reshape(3, -1)
    s = np.repeat(rq, len(wa)); W = np.outer(wq*rq**2, wa).ravel(); dl = 1e-5*s
    spp = 0
    for i in range(3):
        e = np.zeros((3, 1)); e[i] = 1
        spp = spp+2*S[i] @ (-1j*(psi(q+e*dl)-psi(q-e*dl))/(2*dl))
    f = 1/np.maximum(s, Rn)**3; p0 = psi(q)
    sA = (2*S[0] @ p0)*(-q[1]*f)+(2*S[1] @ p0)*(q[0]*f)
    return np.real(np.sum(W*(spp.conj()*sA).sum(0)))
levels = [(1, 0, .5), (2, 0, .5), (2, 1, .5), (2, 1, 1.5), (3, 1, .5), (3, 1, 1.5), (3, 2, 1.5), (3, 2, 2.5)]
for n, l, j in levels:
    assert abs(pauli(n-l-1, l, j)*(j+1)*n**3*(l+0.5)/Z**3-1) < 1e-6
def Wsphere(Rn):   # from the uniform interior field 2 mu/Rn^3, 1s state
    return 1.5*quad(lambda t: g(0, 0, Rn*t)**2*t*t, 0, 1, epsrel=1e-13)[0]/raw(0, 0, 0)
assert abs(pauli(0, 0, 0.5, 0.3)*1.5/Wsphere(0.3)-1) < 1e-6
Rn = Rn_A/bohr; size = Wsphere(Rn)/Wnum(0, 0)-1
assert abs(size/(-1.5*Z*Rn)-1) < 1e-3

# mixing of j = 1/2 and 3/2 for 2p: interval F=3 to F=2, energies in units a0<r^-3>
def mix(xi):
    ev = np.linalg.eigvalsh(xi*np.kron(shell(1, 1.0)[1], np.eye(4))+IdotN(1, 1.0, Inuc))
    return (ev[-1]-ev[-8])/(3*2/3.75)-1
xi = Z*mp_/gI; dev = mix(xi)
assert abs(dev) < 5/xi and abs(dev/mix(2*xi)-2) < 0.01

print(f"model: Z = {Z:g}, I = {Inuc:g}, g_I = {gI:g}, R_n = {Rn_A:g} A")
print(f"alpha = {C.alpha:.9e}, m_p/m_e = {mp_:.5f}, a_e = {ae:.6e}")
print(f"bohr = {bohr:.6f} A, hartree = {Ha:.5f} eV, 1 eV = {MHz:.6e} MHz")
print(f"a0 = {a0*Ha*bohr**3:.6e} eV A^3")
for n in (1, 2):
    print(f"{n}s: |psi(0)|^2 = {Wnum(n-1, 0)/(2*np.pi)/bohr**3:.5f} A^-3")
for n, l in ((2, 1), (3, 1), (3, 2)):
    print(f"{n}{'spd'[l]}: <r^-3> = {mom(n-l-1, l, -3)/bohr**3:.5f} A^-3")
for n, l, j in levels:
    w = Wnum(n-l-1, l); A = a0*w/(j*(j+1))*Ha
    print(f"{n}{'spd'[l]}{int(2*j)}/2: W = {w/bohr**3:.5f} A^-3, A = {A:.5e} eV = {A*MHz:.3f} MHz")
u2 = a0*mom(0, 1, -3)*Ha
print(f"2p: a0<r^-3> = {u2:.5e} eV, spin-orbit xi = {xi*u2:.5e} eV")
for j in (0.5, 1.5):
    V = jstates(1, j)[:, -1]
    o, t = [np.real(V.conj() @ shell(1, gm)[0][2] @ V)/j for gm in (0.0, 1.0)]
    print(f"2p{int(2*j)}/2: orbital {o:.5f}, dipolar {t-o:.5f}, sum {t:.5f} (unit a0<r^-3>)")
    print(f"2p{int(2*j)}/2: relative anomaly correction = {-ae*ls_val(1, j)/2:.4e}")
for F in (0, 1, 2, 3):
    print(f"2p3/2 F={F}: shift = {u2*2/3.75*K(F, 1.5, Inuc):.5e} eV")
s1 = a0*Wnum(0, 0)/0.75*Ha*(Inuc+0.5)
print(f"1s splitting F=2 to F=1: {s1:.5e} eV = {s1*MHz:.2f} MHz")
for l in lim:
    print(f"nodeless state, l = {l}: l(l+1)<r^-3>/(R_1s(0)^2/2) = {lim[l]:.5f}")
print(f"l->0 factor with anomaly: continued {1-ae/2:.6f}, true contact {1+ae:.6f}")
print(f"test gam = 1.25, l = 0.001: continued factor = {cont:.4f}")
print(f"Yukawa screening constant = {lam/bohr:.5f} A^-1")
for l in yuk:
    print(f"Yukawa l={l}: W = {yuk[l][0]/bohr**3:.4f}, <V'> as W = {yuk[l][1]/bohr**3:.4f} A^-3")
print(f"g_I/(Z m_p) = {1/xi:.4e}; relative j-mixing change of F=3-2 interval = {dev:.3e}")
print(f"1s magnetization size correction = {size:.4e}; -3 Z R_n/2 = {-1.5*Z*Rn:.4e}")
print("ALL CHECKS PASSED")
```

Output:

```
model: Z = 2, I = 1.5, g_I = 1, R_n = 2e-05 A
alpha = 7.297352564e-03, m_p/m_e = 1836.15267, a_e = 1.159652e-03
bohr = 0.529177 A, hartree = 27.21139 eV, 1 eV = 2.417989e+08 MHz
a0 = 5.847173e-08 eV A^3
1s: |psi(0)|^2 = 17.18449 A^-3
2s: |psi(0)|^2 = 2.14806 A^-3
2p: <r^-3> = 2.24944 A^-3
3p: <r^-3> = 0.66650 A^-3
3d: <r^-3> = 0.13330 A^-3
1s1/2: W = 107.97335 A^-3, A = 8.41785e-06 eV = 2035.427 MHz
2s1/2: W = 13.49667 A^-3, A = 1.05223e-06 eV = 254.428 MHz
2p1/2: W = 4.49889 A^-3, A = 3.50744e-07 eV = 84.809 MHz
2p3/2: W = 4.49889 A^-3, A = 7.01488e-08 eV = 16.962 MHz
3p1/2: W = 1.33300 A^-3, A = 1.03924e-07 eV = 25.129 MHz
3p3/2: W = 1.33300 A^-3, A = 2.07848e-08 eV = 5.026 MHz
3d3/2: W = 0.79980 A^-3, A = 1.24709e-08 eV = 3.015 MHz
3d5/2: W = 0.79980 A^-3, A = 5.34467e-09 eV = 1.292 MHz
2p: a0<r^-3> = 1.31529e-07 eV, spin-orbit xi = 4.83014e-04 eV
2p1/2: orbital 1.33333, dipolar 1.33333, sum 2.66667 (unit a0<r^-3>)
2p1/2: relative anomaly correction = 5.7983e-04
2p3/2: orbital 0.66667, dipolar -0.13333, sum 0.53333 (unit a0<r^-3>)
2p3/2: relative anomaly correction = -2.8991e-04
2p3/2 F=0: shift = -2.63058e-07 eV
2p3/2 F=1: shift = -1.92909e-07 eV
2p3/2 F=2: shift = -5.26116e-08 eV
2p3/2 F=3: shift = 1.57835e-07 eV
1s splitting F=2 to F=1: 1.68357e-05 eV = 4070.85 MHz
nodeless state, l = 0.1: l(l+1)<r^-3>/(R_1s(0)^2/2) = 0.62610
nodeless state, l = 0.01: l(l+1)<r^-3>/(R_1s(0)^2/2) = 0.95156
nodeless state, l = 0.001: l(l+1)<r^-3>/(R_1s(0)^2/2) = 0.99502
l->0 factor with anomaly: continued 0.999420, true contact 1.001160
test gam = 1.25, l = 0.001: continued factor = 0.8708
Yukawa screening constant = 0.37795 A^-1
Yukawa l=0: W = 106.5207, <V'> as W = 106.5209 A^-3
Yukawa l=1: W = 3.6782, <V'> as W = 3.6782 A^-3
g_I/(Z m_p) = 2.7231e-04; relative j-mixing change of F=3-2 interval = -2.838e-05
1s magnetization size correction = -1.1338e-04; -3 Z R_n/2 = -1.1338e-04
ALL CHECKS PASSED
```
